**Sinh–cosh depletion layer with field-dependent permittivity**

For differential relative permittivity \(b/\sqrt{a+E^2}\) and uniform donor density \(N\), the field magnitude is \(\sqrt a\sinh(s/\lambda)\) and the band bending is \(V_s[\cosh(s/\lambda)-1]\). Here \(s\) is the distance from the neutral edge, \(\lambda=b/(4\pi N)\) in atomic units, and \(V_s=\sqrt a\lambda\). The program integrates Poisson's equation and asserts agreement with the profiles, width, peak field, capacitance and apparent doping. It also asserts the weak- and strong-bending limits, the different result when the permittivity is read as \(D/E\), and the correction from Fermi–Dirac electrons at the edge. For the rough strontium titanate parameters at 2 V reverse bias, the output gives a width of 51.6 nm and a peak field of 1.58 MV/cm. Constant permittivity would give 59.5 nm and 1.08 MV/cm. Further output sizes tunnelling, image-force lowering, the Landau form of the dielectric law, heating and breakdown.

## Numerical verification

```python
# Result under test: a depletion layer with uniform donor density and a
# DIFFERENTIAL permittivity dD/dE = eps0/sqrt(1 + F^2/Fs^2) has
#   field magnitude  F(s) = Fs*sinh(s/lam),
#   band bending     V(s) = Vs*(cosh(s/lam) - 1),
# s = distance from the neutral edge towards the electrode,
# lam = eps0*Fs/N, Vs = Fs*lam, Fs = sqrt(a), eps0 = eps_r(0)/(4 pi).
# Atomic units are used inside; printed values are in engineering units
# unless labelled as atomic units.
import numpy as np
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

pc = sc.physical_constants
bohr = pc["Bohr radius"][0]
hartree_eV = pc["Hartree energy in eV"][0]
field_au = pc["atomic unit of electric field"][0]
nm = 1e-9 / bohr
eV = 1 / hartree_eV                      # also one volt
MVcm = 1e8 / field_au
percm3 = 1e6 * bohr**3
uCcm2 = 1e-2 * bohr**2 / sc.e            # one microcoulomb per cm^2
uFcm2 = uCcm2 / eV
kelvin = sc.k / sc.e * eV

# Rough inputs, regime of Nb-doped SrTiO3 junctions
eps_r0, Fs, N = 300.0, 0.5 * MVcm, 3e19 * percm3
V_built, V_reverse = 1.2 * eV, 2.0 * eV
T, T_hot, T_curie = 300.0, 358.0, 35.0
m_light, m_heavy = 0.7, 7.0
F_break, eps_optical = 2.0 * MVcm, 5.0

eps0 = eps_r0 / (4 * np.pi)
lam = eps0 * Fs / N
Vs = Fs * lam
kT = T * kelvin


def close(x, y, tol):
    return bool(np.all(np.abs(np.asarray(x) - y) <= tol * np.abs(y)))


def permittivity(F):
    return eps0 / np.sqrt(1 + (F / Fs)**2)


def integrate_poisson(drop, electrons=None, start=(0.0, 0.0)):
    """March from the bulk until the band bending equals drop."""
    def rhs(s, y):
        charge = N - (electrons(y[1]) if electrons else 0.0)
        e = permittivity(y[0])
        return [charge / e, y[0], 1 / e]

    def reached(s, y):
        return y[1] - drop
    reached.terminal, reached.direction = True, 1
    sol = solve_ivp(rhs, (0, 20 * lam), [start[0], start[1], 0.0],
                    method="DOP853", rtol=1e-10, atol=1e-16,
                    max_step=lam / 50, dense_output=True, events=reached)
    assert len(sol.t_events[0]) == 1
    F, V, inverse_C = sol.y_events[0][0]
    return sol.t_events[0][0], F, inverse_C, sol.sol


def width(V):
    return lam * np.arccosh(1 + V / Vs)


def peak_field(V, eps=eps0, scale=Fs):
    u = N * V / (eps * scale**2)
    return scale * np.sqrt(u * u + 2 * u)


# Profiles, width, capacitance and apparent doping against integration
V_high = V_built + V_reverse
for V in (V_built, V_high):
    W_num, F_num, invC_num, profile = integrate_poisson(V)
    assert close(W_num, width(V), 1e-7)
    assert close(F_num, peak_field(V), 1e-7)
    s = np.linspace(0.1, 1, 10) * W_num
    assert close(profile(s)[0], Fs * np.sinh(s / lam), 1e-7)
    assert close(profile(s)[1], Vs * (np.cosh(s / lam) - 1), 1e-7)
    h = 0.01 * eV
    up, down = integrate_poisson(V + h), integrate_poisson(V - h)
    C_charge = N * (up[0] - down[0]) / (2 * h)
    assert close(C_charge, N / peak_field(V), 1e-4)   # O(h^2) difference
    assert close(1 / invC_num, N / peak_field(V), 1e-7)
    law = 2 * V / (eps0 * N) + (V / (eps0 * Fs))**2
    assert close(invC_num**2, law, 1e-7)
    slope = (up[2]**2 - down[2]**2) / (2 * h)
    assert close(2 / (eps0 * slope), N / (1 + V / Vs), 1e-5)

# Weak-field and strong-field limits
weak = integrate_poisson(1e-4 * Vs)
assert close(weak[0], np.sqrt(2 * eps0 * 1e-4 * Vs / N), 1e-4)
strong = integrate_poisson(50 * Vs)
assert close(strong[1], Fs + 50 * Vs / lam, 3e-4)


# The other reading: the same function taken as the ratio D/F
def field_from_ratio(D):
    return brentq(lambda F: permittivity(F) * F - D, 0, 1e4 * Fs,
                  xtol=1e-18, rtol=1e-13)


def drop_from_ratio(W):
    return quad(lambda s: field_from_ratio(N * s), 0, W,
                epsabs=0, epsrel=1e-8, limit=200)[0]


r = np.sqrt(1 - (1 - V_built / Vs)**2)
W_ratio, F_ratio = r * lam, Fs * r / np.sqrt(1 - r * r)
assert close(drop_from_ratio(W_ratio), V_built, 1e-6)
assert close(field_from_ratio(N * W_ratio), F_ratio, 1e-6)
assert 0.99 * Vs < drop_from_ratio(0.99999 * lam) < Vs
assert V_high > Vs                       # no ratio solution at this bias

# Landau dielectric F = alpha*D + beta*D^3 matched at low field
alpha = 1 / eps0
beta = alpha**3 / (6 * Fs**2)
eps_hot = eps0 * (T - T_curie) / (T_hot - T_curie)
Fs_hot = np.sqrt((1 / eps_hot)**3 / (6 * beta))
for al, scale in ((alpha, Fs), (1 / eps_hot, Fs_hot)):
    F = 0.05 * scale
    D = brentq(lambda d: al * d + beta * d**3 - F, 0, 2 * F / al,
               xtol=1e-18, rtol=1e-13)
    reduction = al / (al + 3 * beta * D * D)
    assert abs(reduction - 1 / np.sqrt(1 + (F / scale)**2)) < 1e-5


def landau_field(s):
    return alpha * N * s + beta * (N * s)**3


W_landau = brentq(lambda w: quad(landau_field, 0, w)[0] - V_high,
                  0.1 * lam, 10 * lam)
F_landau = landau_field(W_landau)
d = W_landau / lam
assert close(F_landau, Fs * (d + d**3 / 6), 1e-9)

# Mobile electrons at the edge, Fermi-Dirac, three anisotropic valleys
m_valley = (m_light**2 * m_heavy)**(1 / 3)
Nc = 6 * (m_valley * kT / (2 * np.pi))**1.5


def density(eta):
    f = quad(lambda q: q * q * expit(eta - q * q), 0, 9,
             epsabs=0, epsrel=1e-10, limit=200)[0]
    return Nc * 4 / np.sqrt(np.pi) * f


eta0 = brentq(lambda e: density(e) / N - 1, -10, 10)
grid = np.linspace(0, 30, 601)
table = np.array([density(eta0 - g) for g in grid])
electron_spline = CubicSpline(grid * kT, N * table / table[0])
tail = electron_spline.integrate(0, 30 * kT) / N
screening = np.sqrt(eps0 / -electron_spline(0, 1))
psi0 = 1e-3 * kT
with_tail = integrate_poisson(
    V_high, lambda p: float(electron_spline(min(p, 30 * kT))),
    (psi0 / screening, psi0))
assert close(with_tail[1], peak_field(V_high - tail), 1e-5)

# Thermally assisted tunnelling near the top of the barrier (WKB)
W_high, F_high = width(V_high), peak_field(V_high)


def tunnel_lowering(mass):
    def exponent(depth):
        E = V_high - depth
        x_turn = W_high - lam * np.arccosh(1 + E / Vs)

        def kappa(x):
            bend = Vs * (np.cosh((W_high - x) / lam) - 1)
            return np.sqrt(2 * mass * max(bend - E, 0.0))
        return 2 * quad(kappa, 0, x_turn, limit=200)[0] - depth / kT
    best = minimize_scalar(exponent, bounds=(1e-4 * V_high, 0.999 * V_high),
                           method="bounded", options={"xatol": 1e-8})
    return -kT * best.fun, best.x


barrier = V_built - eta0 * kT            # height above metal Fermi level
low_light, depth_light = tunnel_lowering(m_light)
low_heavy, depth_heavy = tunnel_lowering(m_heavy)
assert depth_light < barrier
for low, mass in ((low_light, m_light), (low_heavy, m_heavy)):
    triangle = F_high**2 / (24 * mass * kT**2)   # thinner barrier: a bound
    assert 0.7 * triangle < low < triangle

# Image-force lowering
eps_peak = 4 * np.pi * permittivity(F_high)
image = {}
for e in (eps_optical, eps_peak):
    top = minimize_scalar(lambda x: F_high * x + 1 / (4 * e * x),
                          bounds=(1e-2, 500), method="bounded",
                          options={"xatol": 1e-8})
    image[e] = np.sqrt(F_high / e)
    assert close(top.fun, image[e], 1e-6)

V_break = Vs * (np.sqrt(1 + (F_break / Fs)**2) - 1)
assert close(integrate_poisson(V_break)[1], F_break, 1e-7)
F_hot = peak_field(V_high, eps_hot, Fs_hot)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("zero-field relative permittivity (rough)", eps_r0)
show("field scale sqrt(a) (rough)", Fs / MVcm, "MV/cm")
show("donor density (rough)", N / percm3, "cm^-3")
show("built-in band bending (rough)", V_built / eV, "V")
show("reverse bias", V_reverse / eV, "V")
show("b = eps_r(0) sqrt(a)", eps_r0 * Fs / MVcm, "MV/cm")
show("length lambda", lam / nm, "nm")
show("voltage scale V_s", Vs / eV, "V")
for name, V in (("zero bias", V_built), ("reverse", V_high)):
    W, F = width(V), peak_field(V)
    W_const = np.sqrt(2 * eps0 * V / N)
    show(name + ", band bending V_D", V / eV, "V")
    show(name + ", u = V_D/V_s", V / Vs)
    show(name + ", width W", W / nm, "nm")
    show(name + ", peak field", F / MVcm, "MV/cm")
    show(name + ", constant-permittivity width", W_const / nm, "nm")
    show(name + ", constant-permittivity peak field",
         2 * V / W_const / MVcm, "MV/cm")
    show(name + ", relative permittivity at electrode",
         4 * np.pi * permittivity(F))
    show(name + ", sheet charge", N * W / uCcm2, "uC/cm2")
    show(name + ", capacitance", N / F / uFcm2, "uF/cm2")
    show(name + ", apparent doping", N / (1 + V / Vs) / percm3, "cm^-3")
show("reverse, width in atomic units", W_high, "bohr")
show("reverse, peak field in atomic units", F_high, "a.u.")
for x in (0, 10, 20, 30, 40):
    t = (W_high - x * nm) / lam
    print(f"reverse, x = {x} nm: E = {-Fs*np.sinh(t)/MVcm:.4f} MV/cm, "
          f"phi = {-Vs*(np.cosh(t)-1)/eV:.4f} V")
show("ratio reading, zero bias, width", W_ratio / nm, "nm")
show("ratio reading, zero bias, peak field", F_ratio / MVcm, "MV/cm")
show("Landau dielectric, reverse, width", W_landau / nm, "nm")
show("Landau dielectric, reverse, peak field", F_landau / MVcm, "MV/cm")
show("thermal energy at 300 K", kT / eV, "eV")
show("bulk Fermi level minus band edge", eta0 * kT / eV, "eV", 3)
show("electron-tail loss of band bending", tail / eV, "V", 3)
show("reverse, peak field with electron tail", with_tail[1] / MVcm, "MV/cm")
print(f"tunnelling lowering, mass {m_light} / {m_heavy} m_e: "
      f"{low_light/eV:.3f} / {low_heavy/eV:.4f} eV")
print(f"image lowering, eps_r {eps_optical:.0f} / {eps_peak:.1f}: "
      f"{image[eps_optical]/eV:.3f} / {image[eps_peak]/eV:.3f} eV")
print(f"at {T_hot:.0f} K (Curie-Weiss T0 {T_curie:.0f} K, rough): eps_r(0) "
      f"= {4*np.pi*eps_hot:.1f}, sqrt(a) = {Fs_hot/MVcm:.4f} MV/cm")
show("reverse, peak field when hot", F_hot / MVcm, "MV/cm")
print(f"reverse bias reaching rough breakdown field {F_break/MVcm:.1f} "
      f"MV/cm: {(V_break-V_built)/eV:.2f} V")
show("mean donor spacing N^(-1/3)", N**(-1 / 3) / nm, "nm", 3)
print("no test failed")
```

Output:

```
zero-field relative permittivity (rough): 300
field scale sqrt(a) (rough): 0.5 MV/cm
donor density (rough): 3e+19 cm^-3
built-in band bending (rough): 1.2 V
reverse bias: 2 V
b = eps_r(0) sqrt(a): 150 MV/cm
length lambda: 27.63 nm
voltage scale V_s: 1.382 V
zero bias, band bending V_D: 1.2 V
zero bias, u = V_D/V_s: 0.8686
zero bias, width W: 34.19 nm
zero bias, peak field: 0.7892 MV/cm
zero bias, constant-permittivity width: 36.42 nm
zero bias, constant-permittivity peak field: 0.659 MV/cm
zero bias, relative permittivity at electrode: 160.6
zero bias, sheet charge: 16.44 uC/cm2
zero bias, capacitance: 6.09 uF/cm2
zero bias, apparent doping: 1.606e+19 cm^-3
reverse, band bending V_D: 3.2 V
reverse, u = V_D/V_s: 2.316
reverse, width W: 51.63 nm
reverse, peak field: 1.581 MV/cm
reverse, constant-permittivity width: 59.47 nm
reverse, constant-permittivity peak field: 1.076 MV/cm
reverse, relative permittivity at electrode: 90.47
reverse, sheet charge: 24.81 uC/cm2
reverse, capacitance: 3.04 uF/cm2
reverse, apparent doping: 9.047e+18 cm^-3
reverse, width in atomic units: 975.6 bohr
reverse, peak field in atomic units: 0.0003074 a.u.
reverse, x = 0 nm: E = -1.5809 MV/cm, phi = -3.2000 V
reverse, x = 10 nm: E = -1.0723 MV/cm, phi = -1.8877 V
reverse, x = 20 nm: E = -0.7057 MV/cm, phi = -1.0082 V
reverse, x = 30 nm: E = -0.4326 MV/cm, phi = -0.4452 V
reverse, x = 40 nm: E = -0.2167 MV/cm, phi = -0.1241 V
ratio reading, zero bias, width: 27.39 nm
ratio reading, zero bias, peak field: 3.771 MV/cm
Landau dielectric, reverse, width: 52.21 nm
Landau dielectric, reverse, peak field: 1.507 MV/cm
thermal energy at 300 K: 0.02585 eV
bulk Fermi level minus band edge: -0.0378 eV
electron-tail loss of band bending: 0.0268 V
reverse, peak field with electron tail: 1.571 MV/cm
tunnelling lowering, mass 0.7 / 7.0 m_e: 0.155 / 0.0168 eV
image lowering, eps_r 5 / 90.5: 0.213 / 0.050 eV
at 358 K (Curie-Weiss T0 35 K, rough): eps_r(0) = 246.1, sqrt(a) = 0.6728 MV/cm
reverse, peak field when hot: 1.585 MV/cm
reverse bias reaching rough breakdown field 2.0 MV/cm: 3.11 V
mean donor spacing N^(-1/3): 3.22 nm
no test failed
```
